# Transmission of a Thick Rectangular Barrier with Unequal Effective Masses: a numerical check

```python
"""
Result under test: a thick rectangular barrier between identical electrodes transmits
    T = P exp(-2 kappa d),  P = 16 r^2/(1+r^2)^2 <= 4,  r = (k/m1)/(kappa/m2),
when psi and psi'/m are continuous (BenDaniel-Duke matching).
k, m1: electrode wavenumber and mass; kappa, m2: barrier decay constant and mass;
d: thickness; E: energy above the electrode band bottom; V0: barrier top.
Units inside the program: eV, nm, free-electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from scipy.special import digamma

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0) in eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0) in eV nm
G0 = 2 * sc.e**2 / sc.h                          # conductance quantum, S


def transmission(E, V, m, h, mL=1.0, mR=1.0, VR=0.0, well=0.0):
    """Carry (psi, psi'/m) leftwards from the outgoing wave through slices of width h.
    well: jump of psi'/m per unit psi at an attractive delta level in the middle."""
    V, m = np.asarray(V, float), np.asarray(m, float)
    kL, kR = np.sqrt(mL * E / C), np.sqrt(mR * (E - VR) / C)
    s = np.sqrt(m * (V - E) / C + 0j)
    s = np.where(abs(s) < 1e-9, 1e-9, s)
    ch, sh = np.cosh(s * h), np.sinh(s * h)
    up, down = m * sh / s, s * sh / m
    u, w = 1.0 + 0j, 1j * kR / mR
    n = len(V)
    for i in range(n - 1, -1, -1):
        if i == n // 2 - 1:
            w = w + well * u
        u, w = ch[i] * u - up[i] * w, -down[i] * u + ch[i] * w
    incident = (u + w * mL / (1j * kL)) / 2
    return (kR / mR) / (kL / mL) / abs(incident)**2


def slab(E, V0, m1, m2, d):
    return transmission(E, [V0], [m2], d, m1, m1)


def parameters(E, V0, m1, m2):
    k, kappa = np.sqrt(m1 * E / C), np.sqrt(m2 * (V0 - E) / C)
    r = (k / m1) / (kappa / m2)
    return k, kappa, r, 16 * r**2 / (1 + r**2)**2


# Exact transmission and its rewriting with the thick-barrier prefactor
rng = np.random.default_rng(4)
for _ in range(40):
    top = rng.uniform(2, 12)
    en = top * rng.uniform(0.05, 0.95)
    ma, mb, th = rng.uniform(0.2, 1.5), rng.uniform(0.2, 1.5), rng.uniform(0.05, 2)
    _, q, ratio, pre = parameters(en, top, ma, mb)
    numeric = slab(en, top, ma, mb, th)
    closed = 1 / (1 + (1 + ratio**2)**2 / (4 * ratio**2) * np.sinh(q * th)**2)
    x = np.exp(-2 * q * th)
    assert abs(numeric / closed - 1) < 1e-9
    assert abs(numeric / (pre * x / (1 + (pre - 2) * x + x * x)) - 1) < 1e-9

# Example: rough typical values, copper-like electrodes and silica-like dielectric
EF, PHI, M1, M2, D, BIAS = 7.0, 3.0, 1.0, 0.5, 2.0, 0.2
EPS_OPT, GAP, TEMP, F_BREAK, D_LINE = 2.1, 8.0, 400.0, 5.0, 20.0
V0 = EF + PHI
k, kappa, r, P = parameters(EF, V0, M1, M2)
T_exact = slab(EF, V0, M1, M2, D)
T_thick = P * np.exp(-2 * kappa * D)
assert abs(T_thick / T_exact - 1) < 1e-8

# Sharp-face limit: smooth faces, with psi and psi'/m carried continuously between slices
width = 0.002
step = width / 10
xs = np.arange(-12 * width, D + 12 * width, step) + step / 2
shape = (np.tanh(xs / width) - np.tanh((xs - D) / width)) / 2
T_graded = transmission(EF, V0 * shape, M1 + (M2 - M1) * shape, step, M1, M1)
assert abs(T_graded / T_exact - 1) < 3e-3  # remainder is second order in kappa*width

# Continuity of psi' instead of psi'/m: same k and kappa, equal masses in the matching
T_wrong = transmission(M1 * EF, [M1 * EF + M2 * PHI], [1.0], D)
rho = k / kappa
P_wrong = 16 * rho**2 / (1 + rho**2)**2
assert abs(T_wrong * np.exp(2 * kappa * D) / P_wrong - 1) < 1e-8
assert abs(T_graded / T_wrong - 1) > 0.1

# Peak of the numerically extracted prefactor as the energy varies
def numeric_prefactor(E):
    return slab(E, V0, M1, M2, D) * np.exp(2 * parameters(E, V0, M1, M2)[1] * D)

peak = minimize_scalar(lambda E: -numeric_prefactor(E), bounds=(1, 9),
                       method="bounded", options={"xatol": 1e-7})
E_star = V0 * M1 / (M1 + M2)
assert abs(peak.x - E_star) < 1e-3 and abs(-peak.fun - 4) < 1e-7
E_high = 8.5
P_high = numeric_prefactor(E_high)
T_star, T_high = slab(E_star, V0, M1, M2, D), slab(E_high, V0, M1, M2, D)
assert P_high < 4 and T_high > T_star

# Unequal electrodes
mR, VR = 0.3, 4.0
rR = np.sqrt((EF - VR) / mR) / np.sqrt(PHI / M2)
P_unequal = 16 * r * rR / ((1 + r**2) * (1 + rR**2))
T_unequal = transmission(EF, [V0], [M2], D, M1, mR, VR)
assert abs(T_unequal * np.exp(2 * kappa * D) / P_unequal - 1) < 1e-8

# Thickness beyond which the thick formula errs by less than one per cent
d_one = np.log(abs(P - 2) / 0.01) / (2 * kappa)
err_one = P * np.exp(-2 * kappa * d_one) / slab(EF, V0, M1, M2, d_one) - 1
assert abs(abs(err_one) - 0.01) < 5e-4

# Conductance per area from the sum over transverse wavevectors
def channel_density(d):
    """Integral of T q dq/(2 pi), in 1/nm^2."""
    q_max = 6 * np.sqrt(kappa / d)
    nodes, weights = np.polynomial.legendre.leggauss(80)
    q = q_max * (nodes + 1) / 2
    t = [slab(EF - C * a * a / M1, V0 + C * a * a * (1 / M2 - 1 / M1), M1, M2, d)
         for a in q]
    return np.sum(weights * q * np.array(t)) * q_max / 2 / (2 * np.pi)

density = channel_density(D)
estimate = T_exact * kappa / (4 * np.pi * D)
density_line = channel_density(D_LINE)
T_line = slab(EF, V0, M1, M2, D_LINE)
# the leading estimate has a relative error of order 1/(2 kappa d)
assert abs(density / estimate - 1) < 0.10
assert abs(density_line / (T_line * kappa / (4 * np.pi * D_LINE)) - 1) < 0.01
G_area = G0 * density * 1e14
J_direct = G_area * BIAS

# Barrier tilt
N = 2000
z = (np.arange(N) + 0.5) / N
mass = np.full(N, M2)
tilted = V0 - BIAS * z
tilt_top = transmission(EF, tilted, mass, D / N, M1, M1, -BIAS) / T_exact
nodes, weights = np.polynomial.legendre.leggauss(8)
window = [transmission(EF - BIAS * (1 - a) / 2, tilted, mass, D / N, M1, M1, -BIAS)
          for a in nodes]
tilt_mean = np.sum(weights * np.array(window)) / 2 / T_exact
assert abs(tilt_mean - 1) < 0.1 < tilt_top - 1

# Image force between two metal planes, all images
image = COULOMB / (4 * EPS_OPT * D) * (digamma(z) + digamma(1 - z) + 2 * np.euler_gamma)
j = 300
n = np.arange(1, 200001)
series = 1 / (2 * z[j]) + np.sum(n / (n**2 - z[j]**2) - 1 / n)
assert abs(-COULOMB / (2 * EPS_OPT * D) * series / image[j] - 1) < 1e-6
image_factor = transmission(EF, np.maximum(V0 + image, 0), mass, D / N, M1, M1) / T_exact
image_mid = -np.max(image)

# Two-band dispersion, thinning, temperature
two_band = np.exp(2 * D * kappa * (1 - np.sqrt(1 - PHI / GAP)))
thinning = slab(EF, V0, M1, M2, 0.9 * D) / T_exact
kT = sc.k * TEMP / sc.e
y = np.linspace(-25, 25, 1001)
t_y = np.array([slab(EF + kT * a, V0, M1, M2, D) for a in y])
thermal = np.sum(t_y / (4 * np.cosh(y / 2)**2)) * (y[1] - y[0]) / T_exact
slope = np.log(slab(EF + 0.001, V0, M1, M2, D) / slab(EF - 0.001, V0, M1, M2, D)) / 0.002
arg = np.pi * slope * kT
assert abs(thermal / (arg / np.sin(arg)) - 1) < 0.01
barrier_top = np.max(tilted + image) - EF
richardson = 4 * np.pi * sc.m_e * sc.e * sc.k**2 / sc.h**3 * 1e-4  # A/(cm^2 K^2)
J_thermionic = richardson * TEMP**2 * np.exp(-barrier_top / kT)

# A central level whose isolated energy equals the electron energy. Coupling to the
# electrodes shifts the resonance by order exp(-kappa d), so this is not its peak,
# where the symmetric structure has T = 1.
for en in (1.0, EF):
    _, q, _, pre = parameters(en, V0, M1, M2)
    T_res = transmission(en, [V0, V0], [M2, M2], D / 2, M1, M1, 0.0, 2 * q / M2)
    assert abs(T_res / (pre / 4) - 1) < 1e-3
trap_density = density * 1e14
field = BIAS / D * 10

print(f"Fermi energy above band bottom (rough): {EF:.1f} eV")
print(f"barrier above Fermi level (rough): {PHI:.1f} eV")
print(f"barrier top above band bottom V0: {V0:.1f} eV")
print(f"electrode mass, barrier mass: {M1:.1f}, {M2:.1f} m0")
print(f"thickness d: {D:.1f} nm")
print(f"bias: {BIAS:.1f} V")
print(f"mean field: {field:.2f} MV/cm")
print(f"hbar^2/(2 m0): {C:.6f} eV nm^2")
print(f"k: {k:.3f} 1/nm")
print(f"kappa: {kappa:.3f} 1/nm")
print(f"r: {r:.4f} (dimensionless)")
print(f"prefactor P: {P:.4f} (dimensionless)")
print(f"exponent 2 kappa d: {2*kappa*D:.3f} (dimensionless)")
print(f"exp(-2 kappa d): {np.exp(-2*kappa*D):.4e} (dimensionless)")
print(f"T thick formula: {T_thick:.4e} (dimensionless)")
print(f"T from matching: {T_exact:.4e} (dimensionless)")
print(f"T graded faces / T sharp faces: {T_graded/T_exact:.5f} (ratio)")
print(f"face grading width parameter: {width:.3f} nm")
print(f"thickness for 1% error of thick formula: {d_one:.3f} nm")
print(f"energy of prefactor peak, search: {peak.x:.4f} eV")
print(f"energy of prefactor peak, formula: {E_star:.4f} eV")
print(f"peak prefactor, search: {-peak.fun:.6f} (dimensionless)")
print(f"prefactor at {E_high:.1f} eV: {P_high:.4f} (dimensionless)")
print(f"T at {E_high:.1f} eV / T at peak energy: {T_high/T_star:.3e} (ratio)")
print(f"prefactor if psi' were continuous: {P_wrong:.4f} (dimensionless)")
print(f"thickness error equal to that change: {np.log(P/P_wrong)/(2*kappa):.4f} nm")
print(f"unequal case, right mass and band bottom: {mR:.1f} m0, {VR:.1f} eV")
print(f"unequal case, rR and prefactor: {rR:.4f}, {P_unequal:.4f} (dimensionless)")
print(f"integral of T q dq/(2 pi): {density:.4e} 1/nm^2")
print(f"leading estimate T kappa/(4 pi d): {estimate:.4e} 1/nm^2")
print(f"conductance per area: {G_area:.4e} S/cm^2")
print(f"ohmic current density at bias: {J_direct:.4e} A/cm^2")
print(f"line spacing for comparison: {D_LINE:.0f} nm")
print(f"log10 T at line spacing, zero bias: {np.log10(T_line):.2f} (dimensionless)")
print(f"tilt factor at Fermi level: {tilt_top:.3f} (ratio)")
print(f"tilt factor, mean over bias window: {tilt_mean:.3f} (ratio)")
print(f"optical permittivity (rough): {EPS_OPT:.1f} (relative)")
print(f"image lowering at mid-barrier: {image_mid:.3f} eV")
print(f"image-force factor on T, potential clipped at band bottom: {image_factor:.2f} (ratio)")
print(f"dielectric gap (rough): {GAP:.1f} eV")
print(f"two-band factor on exponential: {two_band:.1f} (ratio)")
print(f"factor for 10% thinner film: {thinning:.2f} (ratio)")
print(f"temperature of use: {TEMP:.0f} K")
print(f"thermal smearing factor, normal incidence: {thermal:.4f} (ratio)")
print(f"barrier top with tilt and image force: {barrier_top:.3f} eV")
print(f"thermionic current density: {J_thermionic:.2e} A/cm^2")
print(f"breakdown field (rough): {F_BREAK:.1f} MV/cm")
print(f"field / breakdown field: {field/F_BREAK:.2f} (ratio)")
print(f"T at the energy of the isolated central level: {T_res:.4f} (dimensionless)")
print(f"P/4: {P/4:.4f} (dimensionless)")
print(f"fully open channels matching direct tunnelling: {trap_density:.3e} 1/cm^2")
print("all good")
```

Output:

```
Fermi energy above band bottom (rough): 7.0 eV
barrier above Fermi level (rough): 3.0 eV
barrier top above band bottom V0: 10.0 eV
electrode mass, barrier mass: 1.0, 0.5 m0
thickness d: 2.0 nm
bias: 0.2 V
mean field: 1.00 MV/cm
hbar^2/(2 m0): 0.038100 eV nm^2
k: 13.555 1/nm
kappa: 6.275 1/nm
r: 1.0801 (dimensionless)
prefactor P: 3.9763 (dimensionless)
exponent 2 kappa d: 25.098 (dimensionless)
exp(-2 kappa d): 1.2588e-11 (dimensionless)
T thick formula: 5.0053e-11 (dimensionless)
T from matching: 5.0053e-11 (dimensionless)
T graded faces / T sharp faces: 1.00011 (ratio)
face grading width parameter: 0.002 nm
thickness for 1% error of thick formula: 0.421 nm
energy of prefactor peak, search: 6.6667 eV
energy of prefactor peak, formula: 6.6667 eV
peak prefactor, search: 4.000000 (dimensionless)
prefactor at 8.5 eV: 3.0851 (dimensionless)
T at 8.5 eV / T at peak energy: 4.671e+03 (ratio)
prefactor if psi' were continuous: 2.3253 (dimensionless)
thickness error equal to that change: 0.0428 nm
unequal case, right mass and band bottom: 0.3 m0, 4.0 eV
unequal case, rR and prefactor: 1.2910, 3.8615 (dimensionless)
integral of T q dq/(2 pi): 1.3031e-11 1/nm^2
leading estimate T kappa/(4 pi d): 1.2496e-11 1/nm^2
conductance per area: 1.0097e-01 S/cm^2
ohmic current density at bias: 2.0193e-02 A/cm^2
line spacing for comparison: 20 nm
log10 T at line spacing, zero bias: -108.40 (dimensionless)
tilt factor at Fermi level: 1.519 (ratio)
tilt factor, mean over bias window: 1.031 (ratio)
optical permittivity (rough): 2.1 (relative)
image lowering at mid-barrier: 0.238 eV
image-force factor on T, potential clipped at band bottom: 34.07 (ratio)
dielectric gap (rough): 8.0 eV
two-band factor on exponential: 191.8 (ratio)
factor for 10% thinner film: 12.30 (ratio)
temperature of use: 400 K
thermal smearing factor, normal incidence: 1.0357 (ratio)
barrier top with tilt and image force: 2.669 eV
thermionic current density: 4.51e-27 A/cm^2
breakdown field (rough): 5.0 MV/cm
field / breakdown field: 0.20 (ratio)
T at the energy of the isolated central level: 0.9941 (dimensionless)
P/4: 0.9941 (dimensionless)
fully open channels matching direct tunnelling: 1.303e+03 1/cm^2
all good
```
